# Mixing density and kinetic-energy density with common Pulay coefficients: test program

```python
"""Mixing of density n and kinetic-energy density tau in meta-GGA self-consistency.

Result under test (Hartree atomic units):
  With n = sum c_i n_i and tau = sum c_i tau_i, sum c_i = 1, g_i = grad ln n_i,
    tau - tau_W[n] = sum c_i (tau_i - tau_W[n_i])
                     + sum_{i<j} c_i c_j n_i n_j |g_i - g_j|^2 / (8 n),
  where tau_W[n] = |grad n|^2/(8 n).  Equal NONNEGATIVE weights keep tau >= tau_W;
  negative weights or unequal weights can break it.
  Density-only mixing (tau from the latest orbitals) has the linear error matrix
    [[1-a+a*A, a*B], [A, B]],  joint mixing has 1-a+a*(A+B),
  A and B being the responses of the output density matrix to the density matrices
  that supply n and tau, and a the mixing fraction.
Test system: Be atom, TPSS exchange without correlation, s-type Gaussian basis.
"""
from itertools import combinations
import numpy as np
import sympy as sp
from pyscf import gto, dft


# ---------- TPSS exchange energy density and its derivatives ----------
def build_exchange():
    n, t = sp.symbols("n t", positive=True)
    g = sp.symbols("g", real=True)
    kappa, mu, b, c, e = 0.804, 0.21951, 0.40, 1.59096, 1.537
    k2 = float((3 * np.pi**2) ** (2 / 3))
    R = sp.Rational
    p_over_g2 = 1 / (4 * k2 * n ** R(8, 3))
    z_over_g2 = 1 / (8 * n * t)
    p, z = g**2 * p_over_g2, g**2 * z_over_g2
    alpha = (t - g**2 / (8 * n)) / (0.3 * k2 * n ** R(5, 3))
    qb = 0.45 * (alpha - 1) / sp.sqrt(1 + b * alpha * (alpha - 1)) + 2 * p / 3
    root = g**2 * sp.sqrt(0.5 * (0.6 * z_over_g2) ** 2 + 0.5 * p_over_g2**2)
    m = 10 / 81
    x = ((m + c * z**2 / (1 + z**2) ** 2) * p + 146 / 2025 * qb**2
         - 73 / 405 * qb * root + m**2 / kappa * p**2
         + 2 * np.sqrt(e) * m * (0.6 * z) ** 2 + e * mu * p**3)
    x = x / (1 + np.sqrt(e) * p) ** 2
    enhancement = 1 + kappa - kappa / (1 + x / kappa)
    energy = -0.75 * float((3 / np.pi) ** (1 / 3)) * n ** R(4, 3) * enhancement
    parts = [energy] + [sp.diff(energy, v) for v in (n, g, t)]
    return sp.lambdify((n, g, t), parts, "numpy", cse=True)


exchange = build_exchange()

# ---------- atom, orthonormalized s basis, radial grid ----------
chosen_exponents = 0.05 * 3.0 ** np.arange(10)
mol = gto.M(atom="Be 0 0 0",
            basis={"Be": [[0, [float(z), 1.0]] for z in chosen_exponents]},
            verbose=0)
# exponents in the order in which the integrals are stored
exponents = np.array([mol.bas_exp(i)[0] for i in range(mol.nbas)])
log_r = np.linspace(-12.0, 3.2, 520)
r = np.exp(log_r)
weight = 4 * np.pi * r**3 * (log_r[1] - log_r[0])
raw = (2 * exponents[:, None] / np.pi) ** 0.75 * np.exp(-exponents[:, None] * r**2)
raw_slope = -2 * exponents[:, None] * r * raw
S = mol.intor("int1e_ovlp")
overlap_error = np.abs((raw * weight) @ raw.T - S).max()
assert overlap_error < 1e-8
s_val, s_vec = np.linalg.eigh(S)
X = s_vec @ np.diag(s_val**-0.5) @ s_vec.T
chi, dchi = X @ raw, X @ raw_slope
kinetic = X @ mol.intor("int1e_kin") @ X
nuclear = X @ mol.intor("int1e_nuc") @ X
core = kinetic + nuclear
eri = np.einsum("pqrs,pi,qj,rk,sl->ijkl", mol.intor("int2e"), X, X, X, X,
                optimize=True)
nb = len(exponents)


def fields(D):
    """Density, its radial slope, and tau of a density matrix."""
    Dc = D @ chi
    return ((Dc * chi).sum(0), 2 * (Dc * dchi).sum(0),
            0.5 * ((D @ dchi) * dchi).sum(0))


def fock_energy(Dn, Dt):
    """Operator and energy with n taken from Dn and tau taken from Dt."""
    n, g, _ = fields(Dn)
    t = np.maximum(fields(Dt)[2], 1e-14)
    keep = n > 1e-12
    parts = exchange(np.where(keep, n, 1.0), g, t)
    e, vn, vg, vt = [np.where(keep, q, 0.0) * weight for q in parts]
    J = np.einsum("ijkl,kl->ij", eri, Dn)
    cross = (chi * vg) @ dchi.T
    V = (chi * vn) @ chi.T + cross + cross.T + 0.5 * (dchi * vt) @ dchi.T
    return core + J + V, np.sum((core + 0.5 * J) * Dn) + e.sum()


def fill(F):
    C = np.linalg.eigh(F)[1][:, :2]
    return 2 * C @ C.T


def output(Dn, Dt):
    return fill(fock_energy(Dn, Dt)[0])


start_charge = 2.4
D_start = fill(kinetic + start_charge / 4.0 * nuclear)

# ---------- converged reference and checks of operator and energy ----------
D_ref = D_start.copy()
for _ in range(500):
    D_ref = 0.7 * D_ref + 0.3 * output(D_ref, D_ref)
ref_residual = np.linalg.norm(output(D_ref, D_ref) - D_ref)
assert ref_residual < 1e-10
F_ref, E_ref = fock_energy(D_ref, D_ref)
# random direction, damped for tight functions so that tau changes only slightly
rng = np.random.default_rng(1)
damping = 1 / np.sqrt(1 + np.diag(kinetic))
delta = rng.normal(size=(nb, nb)) * np.outer(damping, damping)
delta = (delta + delta.T) / np.linalg.norm(delta + delta.T)
h = 1e-6
slope = (fock_energy(D_ref + h * delta, D_ref + h * delta)[1]
         - fock_energy(D_ref - h * delta, D_ref - h * delta)[1]) / (2 * h)
slope_error = abs(slope - np.sum(F_ref * delta))
assert slope_error < 1e-5, slope_error
mf = dft.RKS(mol)
mf.xc = "MGGA_X_TPSS,"
mf.grids.level = 5
mf.init_guess = "1e"
mf.conv_tol = 1e-10
E_3d = mf.kernel()
assert mf.converged and abs(E_3d - E_ref) < 2e-5, (E_3d, E_ref)

# ---------- the identity for tau - tau_W, with one negative weight ----------
inside = r < 6.0
c3 = np.array([-0.1, 0.3, 0.8])
D3 = [D_start, output(D_start, D_start), D_ref]
nm, gm, tm = fields(sum(c * D for c, D in zip(c3, D3)))
direct = (tm - gm**2 / (8 * nm))[inside]
f3 = [fields(D) for D in D3]
formula = sum(c * (t - g**2 / (8 * n)) for c, (n, g, t) in zip(c3, f3))
for i, j in combinations(range(3), 2):
    (ni, gi, _), (nj, gj, _) = f3[i], f3[j]
    formula = formula + c3[i] * c3[j] * ni * nj * (gi / ni - gj / nj) ** 2 / (8 * nm)
assert np.allclose(direct, formula[inside], rtol=1e-6, atol=1e-8)

# ---------- one-orbital exponential densities: bound kept and broken ----------
Z1, Z2, point = 1.8, 1.6, 1.0


def one_orbital(Z, x):
    return 2 * Z**3 / np.pi * np.exp(-2 * Z * x)


def exponential_case(c, d, x):
    """tau with weights d and tau_W of the density with weights c."""
    def n(y):
        return c[0] * one_orbital(Z1, y) + c[1] * one_orbital(Z2, y)

    def tau(Z):  # two electrons in sqrt(Z^3/pi) exp(-Z x)
        return (Z * np.sqrt(Z**3 / np.pi) * np.exp(-Z * x)) ** 2
    step = 1e-5
    dn = (n(x + step) - n(x - step)) / (2 * step)
    return d[0] * tau(Z1) + d[1] * tau(Z2), dn**2 / (8 * n(x))


cases = {"averaged, equal weights (0.5,0.5)": ((0.5, 0.5), (0.5, 0.5)),
         "extrapolated, equal weights (-0.5,1.5)": ((-0.5, 1.5), (-0.5, 1.5)),
         "n averaged, tau from second only": ((0.5, 0.5), (0.0, 1.0))}
case_values = {k: exponential_case(*v, point) for k, v in cases.items()}
signs = [bool(t > w) for t, w in case_values.values()]
assert signs == [True, False, False]
xs = np.linspace(0.05, 6, 100)
t_ext, w_ext = exponential_case((-0.5, 1.5), (-0.5, 1.5), xs)
assert np.all(t_ext < w_ext)

# ---------- linear response of the output density matrix ----------
# To first order the output changes only by occupied-virtual products, so A and B
# are built in that space; within the s basis all other errors of the mixed matrix
# decay by 1-a per step. Nonspherical errors are outside this basis.
C_ref = np.linalg.eigh(F_ref)[1]
directions = []
for o in range(2):
    for v in range(2, nb):
        pair = np.outer(C_ref[:, o], C_ref[:, v])
        directions.append((pair + pair.T) / np.sqrt(2))
rows = np.array([E.ravel() for E in directions])
h = 1e-6
A = np.array([rows @ (output(D_ref + h * E, D_ref)
                     - output(D_ref - h * E, D_ref)).ravel() / (2 * h)
              for E in directions]).T
B = np.array([rows @ (output(D_ref, D_ref + h * E)
                     - output(D_ref, D_ref - h * E)).ravel() / (2 * h)
              for E in directions]).T
one = np.eye(len(directions))


def error_matrix(a, lagged):
    if not lagged:
        return (1 - a) * one + a * (A + B)
    return np.block([[(1 - a) * one + a * A, a * B], [A, B]])


def radius(M):
    return np.abs(np.linalg.eigvals(M)).max()


def error_factor(a, lagged):
    return max(1 - a, radius(error_matrix(a, lagged)))


def observed_rate(a, lagged):
    Dn, Dt, errors = D_start, D_start, []
    for _ in range(400):
        errors.append(np.linalg.norm(Dn - D_ref))
        if errors[-1] < 1e-9:
            break
        out = output(Dn, Dt)
        Dn = (1 - a) * Dn + a * out
        Dt = out if lagged else Dn
    assert errors[-1] < 1e-9
    first = int(np.argmax(np.array(errors) < 1e-5))
    last = len(errors) - 1
    return (errors[last] / errors[first]) ** (1 / (last - first)), last


fraction = 0.3
rates = {}
for lagged in (False, True):
    predicted = error_factor(fraction, lagged)
    seen, steps = observed_rate(fraction, lagged)
    assert abs(predicted - seen) < 0.02, (lagged, predicted, seen)
    rates[lagged] = (predicted, seen, steps)
small = 1e-4
mu_all = np.linalg.eigvals(error_matrix(small, True))
slow = ((mu_all[np.abs(mu_all - 1) < 0.01] - 1) / small).real
slow_formula = np.linalg.eigvals(np.linalg.solve(one - B, A + B - one)).real
assert abs(slow.max() - slow_formula.max()) < 0.01
assert abs(slow.min() - slow_formula.min()) < 0.01

# ---------- scalar model: tau response below -1 ----------
model_A, model_B = -0.5, -1.5


def model_error(a, lagged, steps=100):
    n = t = 1.0
    for _ in range(steps):
        out = model_A * n + model_B * t
        n = (1 - a) * n + a * out
        t = out if lagged else n
    return abs(n) + abs(t)


assert model_error(0.3, False) < 1e-10
assert all(model_error(a, True) > 1e3 for a in np.linspace(0.01, 1, 100))


# ---------- Pulay mixing ----------
def pulay_weights(R):
    """Weights with unit sum that minimize the norm of the combined residual."""
    if len(R) == 1:
        return np.ones(1)
    gamma = np.linalg.lstsq((R[:-1] - R[-1]).T, -R[-1], rcond=1e-12)[0]
    return np.append(gamma, 1 - gamma.sum())


def nonnegative_weights(R):
    best, best_norm = None, np.inf
    for size in range(1, len(R) + 1):
        for chosen in combinations(range(len(R)), size):
            c = pulay_weights(R[list(chosen)])
            norm = np.linalg.norm(c @ R[list(chosen)])
            if c.min() >= 0 and norm < best_norm:
                best, best_norm = np.zeros(len(R)), norm
                best[list(chosen)] = c
    return best


def bound_ratio(Dn, Dt):
    """Smallest tau/tau_W on the grid inside 6 bohr; negative density is a violation."""
    n, g, _ = fields(Dn)
    n, g, t = n[inside], g[inside], fields(Dt)[2][inside]
    ratio = 8 * n * t / g**2
    return np.where(n > 0, ratio, -np.abs(ratio)).min()


def pulay_run(scheme, beta=0.3, depth=4, limit=200):
    Dn = Dt = D_start
    ins, outs, res = [], [], []
    info = dict(steps=None, ratio=np.inf, bad=0, cmin=1.0, fallback=0)
    for k in range(1, limit + 1):
        ratio = bound_ratio(Dn, Dt)
        info["ratio"] = min(info["ratio"], ratio)
        info["bad"] += int(ratio < 1 - 1e-6)
        out = output(Dn, Dt)
        dn = (fields(out)[0] - fields(Dn)[0]) * np.sqrt(weight)
        dt = (fields(out)[2] - fields(Dt)[2]) * np.sqrt(weight)
        info["res"] = max(np.linalg.norm(dn), np.linalg.norm(dt))
        if info["res"] < 1e-8:
            info["steps"] = k
            break
        ins, outs, res = [(q + [v])[-depth:] for q, v in
                          ((ins, Dn), (outs, out), (res, dn))]
        R = np.array(res)

        def combine(c):
            return sum(w * ((1 - beta) * a + beta * b) for w, a, b in zip(c, ins, outs))
        c = nonnegative_weights(R) if scheme == "nonnegative" else pulay_weights(R)
        trial = combine(c)
        if scheme == "guarded" and bound_ratio(trial, trial) < 1 - 1e-6:
            c = nonnegative_weights(R)
            trial = combine(c)
            info["fallback"] += 1
        info["cmin"] = min(info["cmin"], c.min())
        Dn = trial
        Dt = out if scheme == "density-only" else trial
    info["energy"] = fock_energy(Dn, Dn)[1]
    return info


runs = {s: pulay_run(s) for s in ("joint", "density-only", "nonnegative", "guarded")}
assert runs["joint"]["steps"] is not None
for info in runs.values():
    if info["steps"] is not None:
        assert abs(info["energy"] - E_ref) < 1e-7
assert runs["density-only"]["bad"] > 0
assert runs["nonnegative"]["bad"] == 0 and runs["guarded"]["bad"] == 0

# ---------- printed results ----------
print("Be atom, TPSS exchange only, s Gaussians:", nb)
print(f"exponents from {exponents.min():.2f} to {exponents.max():.2f} bohr^-2, ratio 3")
print(f"radial points {len(r)}, start nuclear charge {start_charge}")
print(f"energy, radial program   {E_ref:.6f} hartree")
print(f"energy, 3D program       {E_3d:.6f} hartree")
print(f"operator against energy slope, difference {slope_error:.1e} hartree")
print(f"converged tau/tau_W minimum on the grid inside 6 bohr {bound_ratio(D_ref, D_ref):.6f}")
print(f"One-orbital densities Z1={Z1}, Z2={Z2}, at r={point} bohr;")
print(f"  n1={one_orbital(Z1, point):.5f} n2={one_orbital(Z2, point):.5f} bohr^-3;"
      " tau in hartree/bohr^3:")
for name, (t, w) in case_values.items():
    print(f"  {name}: tau={t:.6f} tau_W={w:.6f} difference={t - w:.6f}")
eig_sum = np.linalg.eigvals(A + B).real
print(f"occupied-virtual directions {len(directions)}")
print(f"eigenvalues of A+B: lowest {eig_sum.min():.4f}, highest {eig_sum.max():.4f}")
print(f"spectral radius of B {radius(B):.4f}")
print(f"slow exponents, density-only, a={small}: {slow.min():.4f} to {slow.max():.4f}")
print(f"same from (1-B)^-1(A+B-1): {slow_formula.min():.4f} to {slow_formula.max():.4f}")
print("Linear mixing, error factor per step for spherical errors (joint, density-only):")
for a in (0.1, 0.3, 0.5, 0.7, 0.9, 1.0):
    print(f"  a={a:.1f}: {error_factor(a, False):.4f}  {error_factor(a, True):.4f}")
for lagged, name in ((False, "joint"), (True, "density-only")):
    q = rates[lagged]
    print(f"  {name}, a={fraction}: predicted {q[0]:.4f}, observed {q[1]:.4f},"
          f" steps to error 1e-9: {q[2]}")
print("Pulay mixing, beta=0.3, history 4, both residual norms below 1e-8 (a.u.); tau/tau_W over the same radii as for the converged atom:")
for name, q in runs.items():
    count = q["steps"] if q["steps"] is not None else "not converged in 200"
    print(f"  {name}: iterations {count}, last residual {q['res']:.1e}")
    print(f"    min tau/tau_W {q['ratio']:.6f}, violating inputs {q['bad']},"
          f" min weight {q['cmin']:.3f}, fallbacks {q['fallback']}")
print(f"Scalar model A={model_A}, B={model_B}, a=0.3, error after 100 steps:")
print(f"  joint {model_error(0.3, False):.1e}, density-only {model_error(0.3, True):.1e}")
print("PASS")
```

It prints:

```
Be atom, TPSS exchange only, s Gaussians: 10
exponents from 0.05 to 984.15 bohr^-2, ratio 3
radial points 520, start nuclear charge 2.4
energy, radial program   -14.582719 hartree
energy, 3D program       -14.582719 hartree
operator against energy slope, difference 5.4e-09 hartree
converged tau/tau_W minimum on the grid inside 6 bohr 1.000005
One-orbital densities Z1=1.8, Z2=1.6, at r=1.0 bohr;
  n1=0.10145 n2=0.10629 bohr^-3; tau in hartree/bohr^3:
  averaged, equal weights (0.5,0.5): tau=0.150198 tau_W=0.149679 difference=0.000519
  extrapolated, equal weights (-0.5,1.5): tau=0.121908 tau_W=0.123395 difference=-0.001488
  n averaged, tau from second only: tau=0.136053 tau_W=0.149679 difference=-0.013626
occupied-virtual directions 16
eigenvalues of A+B: lowest -0.2776, highest 0.1053
spectral radius of B 0.1547
slow exponents, density-only, a=0.0001: -1.3565 to -0.9787
same from (1-B)^-1(A+B-1): -1.3565 to -0.9787
Linear mixing, error factor per step for spherical errors (joint, density-only):
  a=0.1: 0.9105  0.9021
  a=0.3: 0.7316  0.7063
  a=0.5: 0.5527  0.5105
  a=0.7: 0.3737  0.3141
  a=0.9: 0.1948  0.1161
  a=1.0: 0.2776  0.2776
  joint, a=0.3: predicted 0.7316, observed 0.7325, steps to error 1e-9: 62
  density-only, a=0.3: predicted 0.7063, observed 0.7118, steps to error 1e-9: 58
Pulay mixing, beta=0.3, history 4, both residual norms below 1e-8 (a.u.); tau/tau_W over the same radii as for the converged atom:
  joint: iterations 15, last residual 7.4e-09
    min tau/tau_W 0.999993, violating inputs 2, min weight -4.237, fallbacks 0
  density-only: iterations 21, last residual 5.3e-09
    min tau/tau_W 0.755891, violating inputs 10, min weight -2.913, fallbacks 0
  nonnegative: iterations 57, last residual 9.4e-09
    min tau/tau_W 1.000000, violating inputs 0, min weight 0.000, fallbacks 0
  guarded: iterations 18, last residual 1.0e-08
    min tau/tau_W 1.000000, violating inputs 0, min weight -2.859, fallbacks 2
Scalar model A=-0.5, B=-1.5, a=0.3, error after 100 steps:
  joint 2.0e-100, density-only 4.8e+20
PASS
```
